# Deuterium Quadrupole Tensors Averaged by Methyl Rotation and Phenyl Flips: a program that tests the result

```python
"""
Fast-jump averaging of a deuterium (spin 1) quadrupole tensor.

Result under test: with v = diag(-(1-s)/2, -(1+s)/2, 1) in its own frame
(z = C-D bond, s = signed static asymmetry), fast jumps among equally
populated sites replace v by the mean of the rotated tensors.
  Threefold jumps, tetrahedral angle, s = 0: axial, unique value -1/3.
  Twofold flips, axis 60 degrees from bond, s = 0: 5/8, -1/2, -1/8, eta = 3/5.
C_Q = e^2 q Q / h; a line lies at +-(3/4) C_Q b.v.b from the Larmor
frequency, where b is the unit vector along the field.
Frequencies are in kHz, except in the exchange matrices (rad/s).
"""
import numpy as np
from scipy.integrate import quad_vec
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(7)
C_Q = 160.0
LINE = 0.75 * C_Q
TETRA = np.arccos(-1.0 / 3.0)
PHENYL = np.radians(60.0)


def static_tensor(s=0.0):
    return np.diag([-(1 - s) / 2, -(1 + s) / 2, 1.0])


def direction(theta, phi=0.0):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def turned(v, axis, angle):
    r = Rotation.from_rotvec(angle * axis).as_matrix()
    return r @ v @ r.T


def site_tensors(v, axis, n):
    return np.array([turned(v, axis, 2 * np.pi * j / n) for j in range(n)])


def ordered_values(v):
    w = np.linalg.eigvalsh(v)
    return w[np.argsort(np.abs(w))]


def asymmetry(v):
    x, y, z = ordered_values(v)
    return (x - y) / z


def flip_average(beta, s=0.0):
    return site_tensors(static_tensor(s), direction(beta), 2).mean(axis=0)


# Line splitting from diagonalizing the complete spin-1 Hamiltonian
r2 = np.sqrt(0.5)
spin = np.array([[[0, r2, 0], [r2, 0, r2], [0, r2, 0]],
                 [[0, -1j * r2, 0], [1j * r2, 0, -1j * r2], [0, 1j * r2, 0]],
                 [[1, 0, 0], [0, 0, 0], [0, 0, -1]]], dtype=complex)
for _ in range(10):
    s = rng.uniform(-0.5, 0.5)
    b = direction(np.arccos(rng.uniform(-1, 1)), rng.uniform(0, 2 * np.pi))
    v = static_tensor(s)
    ham = -1.0e7 * np.einsum('i,iab->ab', b, spin)
    ham = ham + C_Q / 2 * np.einsum('ij,iab,jbc->ac', v, spin, spin)
    e = np.linalg.eigvalsh(ham)
    # second-order shifts are of size C_Q^2 / 1e7 kHz, about 0.003 kHz
    assert abs(e[2] + e[0] - 2 * e[1] - 2 * LINE * (b @ v @ b)) < 0.01

# Threefold jumps: axial tensor, its unique value, and continuous rotation
for _ in range(10):
    s, theta = rng.uniform(-0.5, 0.5), rng.uniform(0.1, 3.0)
    phi = rng.uniform(0, 2 * np.pi)
    n = direction(theta, phi)
    v = static_tensor(s)
    mean3 = site_tensors(v, n, 3).mean(axis=0)
    unique = (3 * np.cos(theta)**2 - 1
              + s * np.sin(theta)**2 * np.cos(2 * phi)) / 2
    expected = np.sort([unique, -unique / 2, -unique / 2])
    assert np.allclose(np.linalg.eigvalsh(mean3), expected, atol=1e-12)
    assert np.allclose(mean3 @ n, unique * n, atol=1e-12)
    integral, _ = quad_vec(lambda a: turned(v, n, a), 0, 2 * np.pi)
    assert np.allclose(integral / (2 * np.pi), mean3, atol=1e-8)

methyl_sites = site_tensors(static_tensor(), direction(TETRA), 3)
methyl = methyl_sites.mean(axis=0)
methyl_values = ordered_values(methyl)
assert abs(methyl_values[2] + 1 / 3) < 1e-12
assert abs(asymmetry(methyl)) < 1e-12

# Twofold flips: principal values and directions for general angle and s
for _ in range(20):
    s, beta = rng.uniform(-0.5, 0.5), rng.uniform(0.1, 1.5)
    c2, s2 = np.cos(beta)**2, np.sin(beta)**2
    mean2 = flip_average(beta, s)
    axis = direction(beta)
    normal = np.array([0.0, 1.0, 0.0])
    for vec, val in ((axis, c2 - s2 * (1 - s) / 2),
                     (np.cross(normal, axis), s2 - c2 * (1 - s) / 2),
                     (normal, -(1 + s) / 2)):
        assert np.allclose(mean2 @ vec, val * vec, atol=1e-12)
for beta in np.radians([55, 58, 60, 65, 75, 89]):
    c2 = np.cos(beta)**2
    assert abs(asymmetry(flip_average(beta)) - 3 * c2 / (2 - 3 * c2)) < 1e-12
for s in np.linspace(-0.42, 0.33, 12):
    eta = asymmetry(flip_average(PHENYL, s))
    assert abs(eta - (3 + 7 * s) / (5 + s)) < 1e-12
assert np.allclose(flip_average(0.0, 0.05), static_tensor(0.05))

phenyl_sites = site_tensors(static_tensor(), direction(PHENYL), 2)
phenyl = phenyl_sites.mean(axis=0)
phenyl_values = ordered_values(phenyl)
assert np.allclose(phenyl_values, [-1 / 8, -1 / 2, 5 / 8], atol=1e-12)
assert abs(asymmetry(phenyl) - 0.6) < 1e-12


# Exchange between sites: slow eigenvalue, its weight, merging eigenfrequencies
def exchange_modes(omega, k):
    n = len(omega)
    matrix = np.diag(1j * omega) + k * (np.ones((n, n)) - n * np.eye(n))
    lam, vec = np.linalg.eig(matrix)
    order = np.argsort(-lam.real)
    return lam[order], vec[:, order]


RATE = 1.0e8
b_max = (direction(PHENYL) + direction(PHENYL + np.pi / 2)) / np.sqrt(2)
site_khz = LINE * np.einsum('i,nij,j->n', b_max, phenyl_sites, b_max)
b_other = direction(0.7, 0.4)
methyl_khz = LINE * np.einsum('i,nij,j->n', b_other, methyl_sites, b_other)
for freq in (site_khz, methyl_khz):
    omega = 2 * np.pi * 1e3 * freq
    lam, vec = exchange_modes(omega, RATE)
    decay = omega.var() / (len(omega) * RATE)
    # neglected terms are smaller by about (frequency spread) / RATE
    assert abs(lam[0] - (1j * omega.mean() - decay)) < 0.01 * decay
    slow = vec[:, 0]
    weight = slow.sum()**2 / (len(omega) * (slow @ slow))
    assert abs(weight - 1) < 1e-3

omega = 2 * np.pi * 1e3 * site_khz
delta = abs(omega[0] - omega[1]) / 2
below = exchange_modes(omega, 0.9 * delta)[0]
above = exchange_modes(omega, 1.1 * delta)[0]
assert abs(below[0].imag - below[1].imag) > 0.5 * delta
assert abs(above[0].imag - above[1].imag) < 1e-6 * delta
width_hz = -2 * exchange_modes(omega, RATE)[0][0].real / (2 * np.pi)
width_formula = omega.var() / (np.pi * 2 * RATE)
assert abs(width_hz / width_formula - 1) < 0.01

# Powder patterns from site frequencies averaged at each field direction
n_cos, n_phi = 1000, 1600
cosines = (np.arange(n_cos) + 0.5) * 2 / n_cos - 1
phis = (np.arange(n_phi) + 0.5) * 2 * np.pi / n_phi
cc, pp = np.meshgrid(cosines, phis, indexing='ij')
sines = np.sqrt(1 - cc**2)
fields = np.stack([sines * np.cos(pp), sines * np.sin(pp), cc],
                  axis=-1).reshape(-1, 3)
edges = np.arange(-121.5, 122.0, 1.0)
centres = (edges[1:] + edges[:-1]) / 2


def site_lines(sites):
    return [LINE * ((fields @ v) * fields).sum(axis=1) for v in sites]


powder = {}
phenyl_lines = site_lines(phenyl_sites)
half_gap = np.abs(phenyl_lines[0] - phenyl_lines[1]).max() / 2
assert abs(half_gap - delta / (2e3 * np.pi)) < 0.01
cases = (('static', site_lines([static_tensor()]), static_tensor()),
         ('methyl', site_lines(methyl_sites), methyl),
         ('phenyl', phenyl_lines, phenyl))
for name, lines, tensor in cases:
    branch = sum(lines) / len(lines)
    counts = np.histogram(branch, edges)[0]
    total = counts + counts[::-1]
    horn = abs(centres[np.argmax(total)])
    principal = LINE * np.linalg.eigvalsh(tensor)
    # histogram bins are 1 kHz wide; the angular grid misses exact poles
    assert abs(horn - abs(principal[1])) <= 1.0
    assert abs(branch.min() - principal[0]) < 0.5
    assert abs(branch.max() - principal[2]) < 0.5
    powder[name] = (horn, np.abs(branch).max())
    if name == 'phenyl':
        low, mid, high = principal
        step_low = 0.5 / np.sqrt((mid - low) * (high - low))
        step_high = 0.5 / np.sqrt((high - mid) * (high - low))
        # finite 1 kHz windows add a correction of order 1/45
        assert abs(np.mean(branch < low + 1) / step_low - 1) < 0.05
        assert abs(np.mean(branch > high - 1) / step_high - 1) < 0.05

# Printed numbers
print(f"Coupling constant C_Q: {C_Q:.1f} kHz")
print(f"Line factor (3/4) C_Q: {LINE:.1f} kHz")
print(f"Methyl bond-axis angle: {np.degrees(TETRA):.4f} degrees")
print(f"Phenyl bond-axis angle: {np.degrees(PHENYL):.1f} degrees")
for name, tensor in (('Static', static_tensor()), ('Methyl', methyl),
                     ('Phenyl', phenyl)):
    x, y, z = ordered_values(tensor)
    print(f"{name} v_xx, v_yy, v_zz: {x:.6f}, {y:.6f}, {z:.6f} (no unit)")
    print(f"{name} asymmetry eta: {abs(asymmetry(tensor)):.4f} (no unit)")
    print(f"{name} principal line positions, one branch: "
          f"{LINE * x:.2f}, {LINE * y:.2f}, {LINE * z:.2f} kHz")
    horn, edge = powder[name.lower()]
    print(f"{name} powder horns at +-{horn:.1f} kHz (1 kHz bins)")
    print(f"{name} powder outer edges at +-{edge:.1f} kHz (grid)")
    middle = abs(LINE * np.linalg.eigvalsh(tensor)[1])
    print(f"{name} horn splitting from tensor: {2 * middle:.2f} kHz")
print(f"Phenyl step height at lower end: {step_low:.5f} per kHz")
print(f"Phenyl step height at upper end: {step_high:.5f} per kHz")
for deg in (59.0, 61.0):
    eta = asymmetry(flip_average(np.radians(deg)))
    print(f"Phenyl eta, angle {deg:.0f} degrees, s = 0: {eta:.4f} (no unit)")
for s in (-0.05, 0.05):
    eta = asymmetry(flip_average(PHENYL, s))
    print(f"Phenyl eta, angle 60 degrees, s = {s:+.2f}: {eta:.4f} (no unit)")
print(f"Phenyl site lines, largest separation: "
      f"{site_khz[0]:.2f}, {site_khz[1]:.2f} kHz")
print(f"Their mean: {site_khz.mean():.2f} kHz")
print(f"Half their difference: {delta / (2e3 * np.pi):.2f} kHz")
print(f"Eigenfrequencies (not visible peaks) merge at k = delta: {delta:.3e} 1/s")
print(f"Chosen fast rate k: {RATE:.1e} 1/s")
print(f"Residual full width, exchange matrix: {width_hz:.1f} Hz")
print(f"Residual full width, formula: {width_formula:.1f} Hz")
print("finished without a failed check")
```

Output:

```
Coupling constant C_Q: 160.0 kHz
Line factor (3/4) C_Q: 120.0 kHz
Methyl bond-axis angle: 109.4712 degrees
Phenyl bond-axis angle: 60.0 degrees
Static v_xx, v_yy, v_zz: -0.500000, -0.500000, 1.000000 (no unit)
Static asymmetry eta: 0.0000 (no unit)
Static principal line positions, one branch: -60.00, -60.00, 120.00 kHz
Static powder horns at +-60.0 kHz (1 kHz bins)
Static powder outer edges at +-119.6 kHz (grid)
Static horn splitting from tensor: 120.00 kHz
Methyl v_xx, v_yy, v_zz: 0.166667, 0.166667, -0.333333 (no unit)
Methyl asymmetry eta: 0.0000 (no unit)
Methyl principal line positions, one branch: 20.00, 20.00, -40.00 kHz
Methyl powder horns at +-20.0 kHz (1 kHz bins)
Methyl powder outer edges at +-40.0 kHz (grid)
Methyl horn splitting from tensor: 40.00 kHz
Phenyl v_xx, v_yy, v_zz: -0.125000, -0.500000, 0.625000 (no unit)
Phenyl asymmetry eta: 0.6000 (no unit)
Phenyl principal line positions, one branch: -15.00, -60.00, 75.00 kHz
Phenyl powder horns at +-15.0 kHz (1 kHz bins)
Phenyl powder outer edges at +-75.0 kHz (grid)
Phenyl horn splitting from tensor: 30.00 kHz
Phenyl step height at lower end: 0.00642 per kHz
Phenyl step height at upper end: 0.00454 per kHz
Phenyl eta, angle 59 degrees, s = 0: 0.6608 (no unit)
Phenyl eta, angle 61 degrees, s = 0: 0.5445 (no unit)
Phenyl eta, angle 60 degrees, s = -0.05: 0.5354 (no unit)
Phenyl eta, angle 60 degrees, s = +0.05: 0.6634 (no unit)
Phenyl site lines, largest separation: -47.94, 107.94 kHz
Their mean: 30.00 kHz
Half their difference: 77.94 kHz
Eigenfrequencies (not visible peaks) merge at k = delta: 4.897e+05 1/s
Chosen fast rate k: 1.0e+08 1/s
Residual full width, exchange matrix: 381.7 Hz
Residual full width, formula: 381.7 Hz
finished without a failed check
```
